# Equipartition in the harmonic chain between Langevin baths

**Student:** I have a formula with no $\hbar$ in it, and you want to correct it with quantum mechanics. The chain has $N$ atoms of mass $m$, springs $K$, and walls attached to both end atoms by the same springs. Atoms 1 and $N$ feel friction forces $-m\lambda v$ and Langevin noise at $T_L>T_R$. With $\omega_0^2=K/m$, $\Delta T=T_L-T_R$ and $\nu=\omega_0^2/\lambda^2$, the Rieder–Lebowitz–Lieb current for $N\to\infty$ is

$$J_{cl}=k_B\Delta T\,\frac{\omega_0^2}{2\lambda}\left[1+\frac{\nu}{2}-\frac{\nu}{2}\sqrt{1+\frac{4}{\nu}}\right].$$

The equations of motion are linear, so quantum and classical motion obey the same equations. What is left to correct?

**Lecturer:** The noise. Write its spectrum as $S(\omega)$, with $\langle\xi(t)\xi(0)\rangle=\int_{-\infty}^{\infty}\frac{d\omega}{2\pi}S(\omega)e^{-i\omega t}$. The formula takes $S=2m\lambda k_BT$ at every frequency. That is equipartition, and it is the assumption I want to drop.

**Student:** Show me that it enters there and nowhere else.

**Lecturer:** Use the time factor $e^{-i\omega t}$ and let $G(\omega)$ be the matrix that turns forces into displacements. Its inverse is the spring matrix minus $m\omega^2$, with $-im\lambda\omega$ added at the two end sites. Subtracting the complex conjugate gives

$$\mathrm{Im}\,G_{NN}=m\lambda\omega\left(|G_{NN}|^2+|G_{1N}|^2\right).$$

The left noise makes atom $N$ dissipate $m\lambda\omega^2|G_{1N}|^2S_L$ per unit of $d\omega/2\pi$. The right noise does work $\omega\,\mathrm{Im}\,G_{NN}\,S_R$ on atom $N$, of which $m\lambda\omega^2|G_{NN}|^2S_R$ returns through friction. By the identity, the difference is $m\lambda\omega^2|G_{1N}|^2S_R$. So the heat reaching the right bath is

$$J=\int_{-\infty}^{\infty}\frac{d\omega}{2\pi}\,m\lambda\omega^2|G_{1N}|^2\,(S_L-S_R).$$

No temperature has been used in $G$. With $S=2m\lambda k_BT$ this becomes

$$J_{cl}=k_B\Delta T\int_0^\infty\frac{d\omega}{2\pi}\,\mathcal T(\omega),\qquad \mathcal T=4m^2\lambda^2\omega^2|G_{1N}|^2 .$$

**Student:** And the replacement?

**Lecturer:** The fluctuation–dissipation theorem for the same friction gives the symmetrised spectrum $S=2m\lambda\,\Theta(\omega,T)$, where

$$\Theta(\omega,T)=\frac{\hbar\omega}{2}\coth\frac{\hbar\omega}{2k_BT}.$$

Hence $k_B\Delta T$ moves inside the integral and turns into $\Theta_L-\Theta_R$:

$$J=\int_0^\infty\frac{d\omega}{2\pi}\,\mathcal T(\omega)\,[\Theta(\omega,T_L)-\Theta(\omega,T_R)].$$

**Student:** $\Theta$ contains the zero-point energy $\hbar\omega/2$. Are you letting zero-point energy flow from hot to cold?

**Lecturer:** It is the same in both baths, so it cancels in the difference. Expand with $y=\hbar\omega/2k_BT$ and $y\coth y=1+y^2/3+O(y^4)$:

$$\Theta=k_BT+\frac{(\hbar\omega)^2}{12k_BT}+\dots$$

The difference between the baths is

$$\Theta_L-\Theta_R=k_B\Delta T\left[1-\frac{(\hbar\omega)^2}{12k_B^2T_LT_R}+\dots\right].$$

The minus sign arises because $1/T_L-1/T_R=-\Delta T/(T_LT_R)$.

**Student:** Then the correction depends on which frequencies carry the heat. You need $\mathcal T(\omega)$, and for a long chain that is a forest of resonances.

**Lecturer:** We can average over the forest. Inside the band put $\omega=2\omega_0\sin(q/2)$ with $0<q<\pi$, and let $g=\lambda\omega/\omega_0^2$. The tridiagonal determinant gives $\mathcal T=4g^2/|D|^2$ with

$$D=\frac{\sin (N+1)q-2ig\sin Nq-g^2\sin (N-1)q}{\sin q}.$$

With $\theta=Nq$ this reads

$$\mathcal T=\frac{4g^2\sin^2q}{[(1-g^2)\cos q\sin\theta+(1+g^2)\sin q\cos\theta]^2+4g^2\sin^2\theta}.$$

The denominator has the form $A\sin^2\theta+2B\sin\theta\cos\theta+C\cos^2\theta$. The mean of its inverse over $\theta$ is $1/\sqrt{AC-B^2}$, and here $AC-B^2=4g^2(1+g^2)^2\sin^2q$. Therefore

$$\overline{\mathcal T}=\frac{2g\sin q}{1+g^2}.$$

**Student:** Why may I replace $\mathcal T$ by its mean?

**Lecturer:** As $N\to\infty$, $\theta$ runs through many periods in any fixed interval of $q$, while the other factors barely change across one period. The band edges cause no trouble because $\mathcal T\le1$. To see this, use the identity at site 1: $m\lambda\omega|G_{1N}|^2\le|G_{11}|-m\lambda\omega|G_{11}|^2\le1/(4m\lambda\omega)$.

Above the band, $q=\pi+i\kappa$ with $\kappa>0$, and the part of $D$ linear in $g$ gives $\mathcal T\le\sinh^2\kappa/\sinh^2N\kappa$. That contribution vanishes as $N\to\infty$.

**Student:** So first check that you recover my formula.

**Lecturer:** Let $a=1+2\lambda^2/\omega_0^2$, $b=2\lambda^2/\omega_0^2$ and $s=\sqrt{1+4\lambda^2/\omega_0^2}$. Since $d\omega=\omega_0\cos(q/2)\,dq$,

$$J_{cl}=k_B\Delta T\,\frac{\lambda}{\pi}\,I,\qquad I=\int_0^\pi\frac{\sin^2q\,dq}{a-b\cos q}=\frac{2\pi}{(s+1)^2}.$$

Inserting $\lambda=\tfrac12\omega_0\sqrt{s^2-1}$ gives

$$J_{cl}=k_B\Delta T\,\omega_0\,\frac{(s-1)^{1/2}}{(s+1)^{3/2}},$$

which is your expression rewritten. Its logarithmic derivative vanishes at $s=2$, that is at $\lambda=\tfrac{\sqrt3}{2}\omega_0$, where $J_{cl}=k_B\Delta T\,\omega_0/(3\sqrt3)$ is the maximum.

**Student:** Now the correction. I expect an ugly second integral.

**Lecturer:** It reduces to the first one. We need the mean of $\omega^2=2\omega_0^2(1-\cos q)$ with the weight $\sin^2q/(a-b\cos q)$. Because $b(1-\cos q)=(a-b\cos q)-1$,

$$\langle\omega^2\rangle=\frac{\omega_0^4}{\lambda^2}\left(\frac{\pi}{2I}-1\right)=\omega_0^2\,\frac{s+3}{s+1}.$$

With $\varepsilon=(\hbar\omega_0)^2/(k_B^2T_LT_R)$ the corrected current is

$$J=J_{cl}\left[1-\frac{\varepsilon}{12}\,\frac{s+3}{s+1}+O(\varepsilon^2)\right],$$

where the ratio $T_L/T_R$ is held fixed as $\varepsilon\to0$. The factor $(s+3)/(s+1)$ falls from 2 at weak friction to 1 at strong friction. The relative loss therefore lies between $\varepsilon/12$ and $\varepsilon/6$, and at $s=2$ it is $5\varepsilon/36$.

**Student:** I compare the chain with the ideal current $k_B\Delta T\,\omega_0/\pi$. Surely quantum statistics lowers both, and the ratio stays put.

**Lecturer:** Both fall, but by different amounts. The ideal has $\mathcal T=1$ for $0<\omega<2\omega_0$, which gives the classical $k_B\Delta T\,\omega_0/\pi$. Its mean square frequency is $\tfrac43\omega_0^2$, so it loses $\varepsilon/9$. The chain at its classical optimum has $\tfrac53\omega_0^2$, so more of its heat travels at high frequency. Hence

$$\frac{J}{J_{id}}=\frac{\pi}{3\sqrt3}\left[1-\frac{\varepsilon}{36}+O(\varepsilon^2)\right].$$

**Student:** Put gold atoms in. I bet it is invisible.

**Lecturer:** Take a model chain of gold atoms with $m=$ 196.97 amu and an assumed spring constant $K=$ 20 N/m. Then $\omega_0=$ 7.82 × 10¹² s⁻¹ and $\hbar\omega_0/k_B=$ 59.7 K. Set the friction to the classical optimum, $\lambda=$ 6.77 × 10¹² s⁻¹.

I choose two pairs of baths with the same $\Delta T$ of 20.0 K. Classically both carry 4.16 × 10⁻¹⁰ W, against an ideal 6.87 × 10⁻¹⁰ W. In the table, "full" means the integral with $\Theta_L-\Theta_R$ left unexpanded, in the limit $N\to\infty$.

| Quantity | 310 K and 290 K | 90 K and 70 K |
|---|---|---|
| $\varepsilon$ | 0.0397 | 0.566 |
| Chain, first correction $5\varepsilon/36$ (%) | 0.551 | 7.86 |
| Chain, full loss (%) | 0.549 | 7.38 |
| Ideal, first correction $\varepsilon/9$ (%) | 0.441 | 6.29 |
| Ideal, full loss (%) | 0.439 | 5.88 |
| Full ratio $J/J_{id}$ | 0.6039 | 0.5950 |

The classical ratio is 0.6046.

**Student:** So for the warm pair I win: less than one per cent.

**Lecturer:** For this model, yes. For the cold pair the first correction is more than ten times larger, because it scales as $1/(T_LT_R)$. The classical formula gives both pairs the same current, and the quantum noise separates them.

**Student:** The full loss is smaller than your first correction in every column. Did you overcorrect?

**Lecturer:** The next term has the opposite sign. In $y\coth y$ it is $-y^4/45$, and in $\Theta_L-\Theta_R$ it adds a positive multiple of $\omega^4\Delta T$. The series converges throughout the band if $\hbar\omega_0<\pi k_BT_R$, which both pairs satisfy.

**Student:** One last objection. You kept the friction at the classical optimum. If I retune it, perhaps I recover the loss.

**Lecturer:** Not to first order. Setting the derivative of the corrected current to zero gives $s=2+\varepsilon/18$, and from $\lambda=\tfrac12\omega_0\sqrt{s^2-1}$

$$\lambda_{opt}=\frac{\sqrt3}{2}\,\omega_0\left[1+\frac{\varepsilon}{27}+O(\varepsilon^2)\right].$$

For the cold pair the first-order shift is 2.1 %. Since the classical curve is flat at its maximum, the shift changes the current at order $\varepsilon^2$. The best current is therefore

$$J_{max}=\frac{k_B\Delta T\,\omega_0}{3\sqrt3}\left[1-\frac{5}{36}\,\frac{(\hbar\omega_0)^2}{k_B^2T_LT_R}+O(\varepsilon^2)\right].$$

**Student:** Then $N$ still drops out, and so does most of my objection.

**Lecturer:** $N$ drops out because the averaged transmission does not contain it, whichever noise the baths supply. The premises are harmonic springs, fixed ends, friction independent of frequency, and $N\to\infty$. Equipartition was a separate premise, and giving it up costs $5\varepsilon/36$ of the maximum current at first order.